# Parity, t2g states and the conduction edge of cubic strontium titanate: a numerical check

```python
# Result under test: in cubic SrTiO3 the Ti 3d and O 2p Bloch sums do not mix at
# k = 0 (inversion about Ti), and with d-p coupling to nearest O only, the lowest
# conduction energy in the whole zone equals the t2g site energy E_t.
# Symbols: a lattice constant; E_p, E_t, E_e site energies of O 2p, Ti t2g, Ti eg;
# V_sig, V_pi Ti-O hoppings; pp_* O-O hoppings; dd_* Ti-Ti hoppings.
# Energies in eV, lengths in angstrom. Material parameters are rough typical values.
import itertools
import numpy as np
from scipy.linalg import eigh
from scipy import constants as sc

a = 3.9
E_p, E_t, E_e = 0.0, 3.6, 5.6
V_sig, V_pi = -2.3, 1.2
pp_sig, pp_pi = 0.2, -0.05
dd_sig, dd_pi, dd_del = -0.12, 0.08, -0.02
axes = np.eye(3)
hbar2_m = sc.hbar**2 / (sc.m_e * sc.e) * 1e20

# d orbitals as normalized traceless symmetric tensors: xy, yz, zx, x2-y2, 3z2-r2
Q = np.zeros((5, 3, 3))
for row, (i, j) in enumerate([(0, 1), (1, 2), (2, 0)]):
    Q[row, i, j] = Q[row, j, i] = 1 / np.sqrt(2)
Q[3] = np.diag([1, -1, 0]) / np.sqrt(2)
Q[4] = np.diag([-1, -1, 2]) / np.sqrt(6)

# ---------- Representations from characters of the 48 cubic operations ----------
ops = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        ops.append(np.diag(signs) @ axes[list(perm)])
ops = np.array(ops)
det = np.round(np.linalg.det(ops))
chi_vec = np.trace(ops, axis1=1, axis2=2)
chi_p = np.trace(abs(ops), axis1=1, axis2=2) * chi_vec
d_rep = np.einsum('aij,gjk,bkl,gil->gab', Q, ops, Q, ops)
chi_t = np.trace(d_rep[:, :3, :3], axis1=1, axis2=2)
n_t1u = np.mean(chi_vec * chi_p)
n_t2u = np.mean(chi_t * det * chi_p)
n_full = np.mean(chi_t * chi_p)
n_proper = np.mean((chi_t * chi_p)[det > 0])
keep_z = ops[:, 2, 2] == 1
n_line = np.mean((d_rep[:, 0, 0] * chi_p)[keep_z])
assert np.allclose([n_t1u, n_t2u, n_full, n_proper, n_line], [2, 1, 0, 1, 0])

# ---------- Quadrature with Gaussian orbitals in a cubic model potential ----------
N = 20
pts = np.arange(N) * a / N
grid = np.array(np.meshgrid(pts, pts, pts, indexing='ij')).reshape(3, -1)
freq = 2 * np.pi * np.fft.fftfreq(N, d=a / N)
G = np.array(np.meshgrid(freq, freq, freq, indexing='ij'))
oxygen = [a / 2 * e for e in axes]
strontium = np.full(3, a / 2)


def bloch(k, site, degree, exponent):
    """Cell-periodic part of the Bloch sum of s, p or d Gaussians."""
    total = 0
    for n in itertools.product(range(-2, 3), repeat=3):
        R = a * np.array(n)
        d = grid - (site + R)[:, None]
        radial = np.exp(-exponent * np.sum(d**2, axis=0)) * np.exp(1j * k @ R)
        if degree == 0:
            shape = np.ones((1, d.shape[1]))
        elif degree == 1:
            shape = d
        else:
            shape = Q.reshape(5, 9) @ (d[:, None] * d[None]).reshape(9, -1)
        total = total + shape * radial
    return total * np.exp(-1j * k @ grid)


def normalized(u):
    return u / np.sqrt(np.sum(abs(u)**2, axis=1))[:, None]


def quadrature(k, shift):
    """H and S of Ti d with O p, O s and Sr d; Ti displaced by shift."""
    zero = np.zeros(3)
    pot = -40 * bloch(zero, shift, 0, 1.5) - 20 * bloch(zero, strontium, 0, 1.5)
    for site in oxygen:
        pot = pot - 30 * bloch(zero, site, 0, 1.5)
    d = normalized(bloch(k, shift, 2, 1.5))
    kinetic = 0.5 * hbar2_m * np.sum((G + k[:, None, None, None])**2, axis=0)
    wave = np.fft.fftn(d.reshape(5, N, N, N), axes=(1, 2, 3))
    Hd = np.fft.ifftn(kinetic * wave, axes=(1, 2, 3)).reshape(5, -1) + pot * d
    p = normalized(np.vstack([bloch(k, t, 1, 0.9) for t in oxygen]))
    s = normalized(np.vstack([bloch(k, t, 0, 0.9) for t in oxygen]))
    sr = normalized(bloch(k, strontium, 2, 0.5))
    return (abs(Hd.conj() @ p.T), abs(d.conj() @ p.T),
            abs(Hd.conj() @ s.T), abs(d.conj() @ sr.T))


zero = np.zeros(3)
unit_k = 2 * np.pi / a
H_gam, S_gam, Hs_gam, Ssr_gam = quadrature(zero, zero)
H_gen = quadrature(unit_k * np.array([0.20, 0.10, 0.30]), zero)[0]
H_line = quadrature(unit_k * np.array([0, 0, 0.25]), zero)[0]
H_move = quadrature(zero, np.array([0, 0, 0.1]))[0]
assert H_gam.max() < 1e-8 and S_gam.max() < 1e-10
assert H_gen[:3].max() > 0.1
assert H_line[0].max() < 1e-8 and H_line[1].max() > 0.1
assert H_move[0].max() < 1e-8 and H_move[1].max() > 0.01
assert Hs_gam[:3].max() < 1e-8 and Hs_gam[3:].max() > 0.1
assert Ssr_gam[:3, :3].max() > 0.01


# ---------- Tight-binding Hamiltonian ----------
def angular(u):
    """Sigma amplitude and pi vector of each d orbital about direction u."""
    Qu = Q @ u
    uQu = Qu @ u
    return np.sqrt(1.5) * uQu, np.sqrt(2) * (Qu - np.outer(uQu, u))


def dd_hop(u, sig, pi, delta):
    s, w = angular(u)
    ss, ww = np.outer(s, s), w @ w.T
    return sig * ss + pi * ww + delta * (np.eye(5) - ss - ww)


def pd_block(k, sig, pi, shift):
    """Ti d - O p block; hopping falls as the inverse fourth power of distance."""
    B = np.zeros((5, 9), complex)
    for j in range(3):
        for sign in (1, -1):
            R = sign * a / 2 * axes[j]
            v = shift - R
            dist = np.linalg.norm(v)
            u = v / dist
            s, w = angular(u)
            factor = np.exp(1j * k @ R) * (a / 2 / dist)**4
            B[:, 3*j:3*j+3] += factor * (sig * np.outer(s, u) + pi * w)
    return B


def hamiltonian(k, pp=True, dd=False, shift=zero):
    H = np.diag([E_t] * 3 + [E_e] * 2 + [E_p] * 9).astype(complex)
    B = pd_block(k, V_sig, V_pi, shift)
    H[:5, 5:] = B
    H[5:, :5] = B.conj().T
    if pp:
        for j, l in itertools.permutations(range(3), 2):
            for s1, s2 in itertools.product([1, -1], repeat=2):
                D = a / 2 * (s1 * axes[l] + s2 * axes[j])
                u = D / np.linalg.norm(D)
                hop = pp_pi * np.eye(3) + (pp_sig - pp_pi) * np.outer(u, u)
                H[5+3*j:8+3*j, 5+3*l:8+3*l] += np.exp(1j * k @ D) * hop
    if dd:
        for e in axes:
            H[:5, :5] += 2 * np.cos(a * k @ e) * dd_hop(e, dd_sig, dd_pi, dd_del)
    return H


def xy_formula(k):
    sines = np.sin(k[0] * a / 2)**2 + np.sin(k[1] * a / 2)**2
    return (E_t + E_p) / 2 + np.sqrt(((E_t - E_p) / 2)**2 + 4 * V_pi**2 * sines)


def xy_state(k):
    """Energy and O 2p weight of the upper d_xy state by diagonalization."""
    val, vec = np.linalg.eigh(hamiltonian(k, pp=False))
    n = np.argmax(abs(vec[0])**2 * (val > E_t - 1e-9))
    return val[n], np.sum(abs(vec[5:, n])**2)


rng = np.random.default_rng(1)
for _ in range(30):
    k = unit_k * rng.uniform(-0.5, 0.5, 3)
    levels = np.linalg.eigvalsh(hamiltonian(k, pp=False))
    for order in ([0, 1, 2], [1, 2, 0], [2, 0, 1]):
        assert min(abs(levels - xy_formula(k[order]))) < 1e-9
    moved = hamiltonian(k, shift=rng.uniform(-0.2, 0.2, 3))
    assert np.linalg.eigvalsh(moved)[9] > E_t - 1e-9

points = {'Gamma': zero, 'X': unit_k * np.array([0.5, 0, 0]),
          'M': unit_k * np.array([0.5, 0.5, 0])}
states = {name: xy_state(k) for name, k in points.items()}
for name, k in points.items():
    E, weight = states[name]
    assert abs(E - xy_formula(k)) < 1e-9
    assert abs(weight - (E - E_t) / (2 * E - E_t - E_p)) < 1e-9

# Edge over the zone: with O-O hopping, with d-p overlap, with Ti-Ti hopping
mesh = [unit_k * np.array(f) for f in
        itertools.product(np.linspace(0, 0.5, 7), repeat=3)]
edge, edge_S, edge_dd, top, p_top = [], [], [], [], []
for k in mesh:
    H = hamiltonian(k)
    levels = np.linalg.eigvalsh(H)
    p_max = np.linalg.eigvalsh(H[5:, 5:])[-1]
    assert levels[8] <= p_max + 1e-9
    edge.append(levels[9])
    top.append(levels[8])
    p_top.append(p_max)
    S = np.eye(14, dtype=complex)
    S[:5, 5:] = pd_block(k, 0.08, -0.06, zero)
    S[5:, :5] = S[:5, 5:].conj().T
    edge_S.append(eigh(H, S, eigvals_only=True)[9])
    edge_dd.append(np.linalg.eigvalsh(hamiltonian(k, dd=True))[9])
assert max(p_top) < E_t
assert abs(min(edge) - E_t) < 1e-9 and abs(edge[0] - E_t) < 1e-9
assert abs(min(edge_S) - E_t) < 1e-9 and abs(edge_S[0] - E_t) < 1e-9
line_edge = [np.linalg.eigvalsh(hamiltonian(np.array([0, 0, q])))[9]
             for q in np.linspace(0, unit_k / 2, 9)]
assert np.ptp(line_edge) < 1e-9

# ---------- Sizes of neglected effects ----------
shift_dd = min(edge_dd) - E_t
assert np.argmin(edge_dd) == 0
assert abs(shift_dd - (4 * dd_pi + 2 * dd_del)) < 1e-9

sr_sig, sr_pi, sr_del, sr_gap = -0.6, 0.3, 0.0, 5.0
sr_block = sum(dd_hop(np.array(s) / np.sqrt(3), sr_sig, sr_pi, sr_del)
               for s in itertools.product([1, -1], repeat=3))
sr_coupling = sr_block[0, 0]
shift_sr = np.linalg.eigvalsh([[0, sr_coupling], [sr_coupling, sr_gap]])[0]
assert shift_sr < 0

zeta = 0.02
eps = np.array([[[np.linalg.det(axes[[i, j, k]]) for k in range(3)]
                 for j in range(3)] for i in range(3)])
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
H_so = np.kron(np.diag([0, 0, 0, E_e - E_t, E_e - E_t]), np.eye(2)).astype(complex)
for i in range(3):
    J = -1j * eps[i]
    L = np.einsum('aij,bji->ab', Q, J @ Q - Q @ J)
    H_so += zeta * np.kron(L, pauli[i] / 2)
so_levels = np.linalg.eigvalsh(H_so)
assert abs(so_levels[0] + zeta / 2) < 1e-3

field_MV_cm, permittivity, born_charge = 0.5, 200.0, 7.0
polarization = sc.epsilon_0 * (permittivity - 1) * field_MV_cm * 1e8
u_field = polarization * (a * 1e-10)**3 / (born_charge * sc.e) * 1e10
field_levels = np.linalg.eigvalsh(hamiltonian(zero, shift=np.array([0, 0, u_field])))
assert abs(field_levels[9] - E_t) < 1e-9
assert field_levels[10] > E_t + 1e-5
assert abs(field_levels[10] - field_levels[11]) < 1e-9

temperature, stiffness = 300.0, 5.0
u_heat = np.sqrt(sc.k * temperature / sc.e / stiffness)


def heat_shift(u):
    return np.linalg.eigvalsh(hamiltonian(zero, shift=np.full(3, u)))[9] - E_t


shift_heat = heat_shift(u_heat)
assert shift_heat > 1e-5
# quadratic onset: quartic terms are small at these displacements
assert abs(heat_shift(0.01) / heat_shift(0.005) - 4) < 0.05

hartree = sc.physical_constants['Hartree energy in eV'][0]
print(f"Lattice constant a = {a:.2f} angstrom")
print(f"Site energies E_p, E_t, E_e = {E_p:.2f}, {E_t:.2f}, {E_e:.2f} eV")
print(f"Ti-O hoppings sigma, pi = {V_sig:.2f}, {V_pi:.2f} eV")
print(f"O-O hoppings sigma, pi = {pp_sig:.2f}, {pp_pi:.2f} eV")
print(f"O 2p at Gamma: copies of T1u, T2u = {n_t1u:.0f}, {n_t2u:.0f}")
print(f"Allowed t2g-p couplings, full cubic group = {n_full:.0f}")
print(f"Allowed t2g-p couplings, proper rotations only = {n_proper:.0f}")
print(f"Allowed xy-p couplings on the line (0,0,kz) = {n_line:.0f}")
print("Quadrature with model Gaussians, largest |<d|H|p>|:")
print(f"  all d, Gamma, below 1e-8 eV: {H_gam.max() < 1e-8}")
print(f"  t2g, k = (0.20,0.10,0.30) 2pi/a: {H_gen[:3].max():.2f} eV")
print(f"  xy, k = (0,0,0.25) 2pi/a, below 1e-8 eV: {H_line[0].max() < 1e-8}")
print(f"  yz, k = (0,0,0.25) 2pi/a: {H_line[1].max():.2f} eV")
print(f"  yz, Gamma, Ti moved 0.10 angstrom on z: {H_move[1].max():.2f} eV")
print(f"  eg with O s at Gamma: {Hs_gam[3:].max():.2f} eV")
print(f"  t2g overlap with Sr d at Gamma: {Ssr_gam[:3, :3].max():.3f}")
for name, (E, weight) in states.items():
    print(f"d_xy at {name}: energy {E:.3f} eV, O 2p weight {abs(weight):.3f}")
print(f"Conduction edge over zone, with O-O hopping = {min(edge):.3f} eV")
print(f"Conduction edge, with d-p overlap too = {min(edge_S):.3f} eV")
print(f"Conduction edge above E_p = {(min(edge) - E_p) / hartree:.4f} hartree")
print(f"Highest level of O 2p block on mesh = {max(p_top):.3f} eV")
print(f"Valence top on mesh = {max(top):.3f} eV")
print(f"Gap on mesh = {min(edge) - max(top):.3f} eV")
print(f"Ti-Ti hoppings sigma, pi, delta = {dd_sig}, {dd_pi}, {dd_del} eV")
print(f"Edge shift from Ti-Ti hopping = {shift_dd:+.3f} eV")
print(f"Ti-Sr d hoppings sigma, pi, delta = {sr_sig}, {sr_pi}, {sr_del} eV")
print(f"Sr 4d level above Ti t2g = {sr_gap:.1f} eV")
print(f"Ti t2g - Sr 4d coupling at Gamma = {sr_coupling:.3f} eV")
print(f"Edge shift from Sr 4d mixing = {shift_sr:+.3f} eV")
print(f"Spin-orbit constant = {zeta:.3f} eV")
print(f"Edge shift from spin-orbit coupling = {so_levels[0]:+.4f} eV")
print(f"Spin-orbit splitting of t2g = {so_levels[4] - so_levels[0]:.4f} eV")
print(f"Field in oxide = {field_MV_cm:.1f} MV/cm")
print(f"Relative permittivity, Ti effective charge = {permittivity:.0f}, {born_charge:.0f} e")
print(f"Polarization = {polarization * 100:.1f} uC/cm2")
print(f"Ti shift on [001] from field = {u_field:.3f} angstrom")
print(f"Edge (xy) change from that shift = {abs(field_levels[9] - E_t):.4f} eV")
print(f"Rise of yz and zx from that shift = {field_levels[10] - E_t:.4f} eV")
print(f"Temperature = {temperature:.0f} K")
print(f"Ti force constant = {stiffness:.1f} eV/angstrom^2")
print(f"Thermal Ti shift per axis = {u_heat:.3f} angstrom")
print(f"Edge rise, frozen uniform [111] shift of that size = {shift_heat:.4f} eV")
print("OK")
```

Output:

```
Lattice constant a = 3.90 angstrom
Site energies E_p, E_t, E_e = 0.00, 3.60, 5.60 eV
Ti-O hoppings sigma, pi = -2.30, 1.20 eV
O-O hoppings sigma, pi = 0.20, -0.05 eV
O 2p at Gamma: copies of T1u, T2u = 2, 1
Allowed t2g-p couplings, full cubic group = 0
Allowed t2g-p couplings, proper rotations only = 1
Allowed xy-p couplings on the line (0,0,kz) = 0
Quadrature with model Gaussians, largest |<d|H|p>|:
  all d, Gamma, below 1e-8 eV: True
  t2g, k = (0.20,0.10,0.30) 2pi/a: 0.78 eV
  xy, k = (0,0,0.25) 2pi/a, below 1e-8 eV: True
  yz, k = (0,0,0.25) 2pi/a: 0.70 eV
  yz, Gamma, Ti moved 0.10 angstrom on z: 0.73 eV
  eg with O s at Gamma: 1.04 eV
  t2g overlap with Sr d at Gamma: 0.319
d_xy at Gamma: energy 3.600 eV, O 2p weight 0.000
d_xy at X: energy 4.800 eV, O 2p weight 0.200
d_xy at M: energy 5.642 eV, O 2p weight 0.266
Conduction edge over zone, with O-O hopping = 3.600 eV
Conduction edge, with d-p overlap too = 3.600 eV
Conduction edge above E_p = 0.1323 hartree
Highest level of O 2p block on mesh = 0.500 eV
Valence top on mesh = 0.500 eV
Gap on mesh = 3.100 eV
Ti-Ti hoppings sigma, pi, delta = -0.12, 0.08, -0.02 eV
Edge shift from Ti-Ti hopping = +0.280 eV
Ti-Sr d hoppings sigma, pi, delta = -0.6, 0.3, 0.0 eV
Sr 4d level above Ti t2g = 5.0 eV
Ti t2g - Sr 4d coupling at Gamma = -1.067 eV
Edge shift from Sr 4d mixing = -0.218 eV
Spin-orbit constant = 0.020 eV
Edge shift from spin-orbit coupling = -0.0103 eV
Spin-orbit splitting of t2g = 0.0303 eV
Field in oxide = 0.5 MV/cm
Relative permittivity, Ti effective charge = 200, 7 e
Polarization = 8.8 uC/cm2
Ti shift on [001] from field = 0.047 angstrom
Edge (xy) change from that shift = 0.0000 eV
Rise of yz and zx from that shift = 0.0349 eV
Temperature = 300 K
Ti force constant = 5.0 eV/angstrom^2
Thermal Ti shift per axis = 0.072 angstrom
Edge rise, frozen uniform [111] shift of that size = 0.1348 eV
OK
```
